# Layer thickness and grating phase from two overlay-sensitivity nulls

**Problem.** A diffraction-based overlay target has two gratings of pitch $P$ = 700 nm, separated by a transparent resist underlayer. Light arrives at normal incidence, and the first orders are collected in air. The overlay sensitivity $K$ changes sign at two wavelengths. These readings were made for the exercise and rounded to whole nanometres:

| Reading | Value |
|---|---|
| Shorter null $\lambda_1$ | 365 nm |
| Longer null $\lambda_2$ | 573 nm |
| Standard uncertainty of each, rounding included | 1 nm |
| Sign of $K$ between the nulls | positive, with no further null |

The underlayer has an assumed index $n$ = 1.6, independent of wavelength, with an assumed standard uncertainty of 0.02. Find the underlayer thickness $h$ and the phase offset $\varphi$ between the two gratings' diffraction amplitudes.

## Model

Fields vary as $e^{-i\omega t}$, and $d$ is the displacement of the top grating relative to the bottom one along $+x$. Both gratings are thin and mirror-symmetric. The model keeps two contributions to each first order:

- light diffracted in reflection at the top grating, with amplitude modulus $a>0$;
- light diffracted once, at the bottom grating, with amplitude modulus $b>0$.

The second contribution crosses the layer downwards at normal incidence and upwards as a first order. The upward wave has lateral wavevector $2\pi/P$, so the two crossings add the phase

$$\beta(\lambda)=2\pi h\,G(\lambda),\qquad G=\frac{n+s}{\lambda},\qquad s=\sqrt{n^2-\lambda^2/P^2}.$$

All remaining phase difference between the two contributions is $\varphi$, taken as independent of wavelength.

Displacing the top grating by $d$ multiplies its $\pm1$ amplitudes by $e^{\mp 2\pi i d/P}$. Hence

$$I_\pm=a^2+b^2+2ab\cos\!\left(\beta+\varphi\pm\frac{2\pi d}{P}\right),$$

$$I_+-I_-=-4ab\,\sin(\beta+\varphi)\,\sin\frac{2\pi d}{P}.$$

The sensitivity at zero overlay is therefore

$$K=\left.\frac{d(I_+-I_-)}{dd}\right|_{d=0}=-\frac{8\pi ab}{P}\sin(\beta+\varphi).$$

Nulls occur where $\beta+\varphi$ is an integer multiple of $\pi$.

## Inversion

At constant $n$,

$$\frac{dG}{d\lambda}=-g,\qquad g=\frac{1}{\lambda^2}\left(n+\frac{n^2}{s}\right)>0.$$

So $\beta$ falls steadily with wavelength, and it changes by $\pi$ between neighbouring nulls. With subscripts 1 and 2 for the two null wavelengths, $2\pi h(G_1-G_2)=\pi$, which gives

$$h=\frac{1}{2(G_1-G_2)}.$$

The readings give $h$ = 149.9 nm.

Positive $K$ between the nulls requires $\sin(\beta+\varphi)<0$ there. The total phase thus runs from $2\pi$ at $\lambda_1$ down to $\pi$ at $\lambda_2$, up to a common multiple of $2\pi$. Therefore

$$\varphi=2\pi-2\pi hG_1 \pmod{2\pi}.$$

In the interval $(-\pi,\pi]$ this is $\varphi$ = −1.75 rad.

## Why the local spacing formula is not used for the fit

Setting the phase change to $\pi$ with the slope held constant gives the local null spacing

$$\Delta\lambda\approx\frac{1}{2hg}=\frac{\lambda^2}{2h\left(n+n^2/s\right)}.$$

At 450 nm and the fitted $h$, this is 202 nm, against the measured 208 nm. The full condition integrates the slope:

$$\int_{\lambda_1}^{\lambda_2}2hg\,d\lambda=1.$$

Solving the local formula for $h$ with the measured spacing would give 145.4 nm. Its shift from the fitted thickness exceeds the combined uncertainty found below.

## How the errors carry through

Let $G_n=\partial G/\partial n=(1+n/s)/\lambda$. To first order, the changes in $G$ at the nulls are

$$\delta G_j=-g_j\,\delta\lambda_j+G_{n,j}\,\delta n,\qquad j=1,2.$$

Differentiating $h=1/[2(G_1-G_2)]$ gives $\delta h=-2h^2(\delta G_1-\delta G_2)$, or

$$\delta h=2h^2\left[g_1\delta\lambda_1-g_2\delta\lambda_2-(G_{n,1}-G_{n,2})\delta n\right].$$

Since $2\pi hG_1=\pi G_1/(G_1-G_2)$, the phase error is $\delta\varphi=4\pi h^2(G_2\delta G_1-G_1\delta G_2)$, or

$$\delta\varphi=4\pi h^2\left[-G_2g_1\delta\lambda_1+G_1g_2\delta\lambda_2+(G_2G_{n,1}-G_1G_{n,2})\delta n\right].$$

One positive standard uncertainty in each input produces these shifts:

| Input | $\delta h$ (nm) | $\delta\varphi$ (rad) |
|---|---|---|
| $\lambda_1$ | 1.11 | −0.0362 |
| $\lambda_2$ | −0.474 | 0.0254 |
| $n$ | −1.67 | −0.0166 |

For independent input errors, the variances add. The results are

- $h$ = 149.9 nm, with standard uncertainty 2.1 nm;
- $\varphi$ = -1.75 rad, with standard uncertainty 0.05 rad.

The index is the largest source of error in $h$ and the smallest in $\varphi$.